# Mobile sodium in an oxide from a triangular voltage sweep

## Problem

A capacitor consists of a metal gate, a SiO2 film of thickness $d=100$ nm and p-type silicon, with gate area $A=0.01$ cm$^2$. The oxide contains $N$ sodium ions per unit area, each of charge $+q$. At 573 K the ions can move through the oxide but cannot leave it. The gate is first held at $-10$ V until the ions have gathered at the gate. It is then ramped to $+10$ V at $\alpha=dV_G/dt=0.05$ V/s, the rising half of a triangular sweep, while the current $I$ into the gate is recorded.

The current $I_0$ of an identical capacitor without ions is also known. The area between the two curves, plotted against gate voltage, is

$$\int_{-10\,\mathrm V}^{+10\,\mathrm V}(I-I_0)\,dV_G=39.31\ \text{pA V}.$$

The other data are:

- oxide capacitance per area, $C_{ox}=34.53$ nF/cm$^2$;
- thermal voltage, $kT/q=0.0494$ V;
- oxide voltage of the ion-free device at the two ends of the sweep, $-9.184$ V and $+10.014$ V;
- ion-free flat-band voltage, $V_{FB}=-0.5$ V.

(a) Find the gate charge for an arbitrary distribution of ions in the oxide.

(b) Relate the peak area to $N$, and evaluate it.

(c) The ions do not lie exactly on the oxide boundaries, and they disturb the silicon. Correct the result of (b) for both effects.

(d) What density would be reported if the baseline were the constant current $A\alpha C_{ox}$?

(e) How slow must the sweep be for the ions to complete the crossing?

## Solution

### (a) Gate charge

Let $x$ run from the gate ($x=0$) to the silicon ($x=d$), and let the field $E$ be positive in that direction. All charges are per unit area. With gate charge $Q_G$, ion charge density $\rho(x)$ and oxide permittivity $\varepsilon$, Gauss's law gives

$$\varepsilon E(x)=Q_G+\int_0^x\rho(x')\,dx'.$$

The oxide voltage is the integral of the field:

$$V_{ox}=\int_0^dE\,dx=\frac{Q_Gd}{\varepsilon}+\frac1\varepsilon\int_0^d dx\int_0^x\rho(x')\,dx'.$$

In the double integral, the charge at $x'$ contributes for every $x$ between $x'$ and $d$, a length $d-x'$. Exchanging the order of integration therefore gives $\int_0^d(d-x')\rho(x')\,dx'$. Multiplying by $C_{ox}=\varepsilon/d$ and solving for $Q_G$,

$$Q_G=C_{ox}V_{ox}-\int_0^d\left(1-\frac xd\right)\rho\,dx.$$

An ion at the gate induces its full countercharge $-q$ there. An ion at the silicon induces none, because its countercharge is in the silicon. Define the mean relative position of the ions by $qN\bar y=\int_0^d(x/d)\rho\,dx$. Then

$$Q_G=C_{ox}V_{ox}-qN(1-\bar y).\tag{1}$$

The applied voltage divides between oxide and silicon. With $\psi_s$ the silicon surface potential relative to the bulk,

$$V_{ox}=V_G-V_{FB}-\psi_s.\tag{2}$$

### (b) From area to ion density

We assume that no charge is conducted through the oxide between gate and silicon. The gate current density is then $J=dQ_G/dt$, and (1) gives

$$J=C_{ox}\frac{dV_{ox}}{dt}+qN\frac{d\bar y}{dt}.$$

The second term is positive when positive ions move away from the gate, since the negative charge they held there is released and must be neutralized through the external circuit.

The displacement baseline is the current of the device without ions. Marking its quantities with a subscript 0, we have $Q_{G0}=C_{ox}(V_G-V_{FB}-\psi_{s0})$. Subtracting this from (1), with (2) inserted, cancels $V_G$ and $V_{FB}$:

$$Q_G-Q_{G0}=-C_{ox}(\psi_s-\psi_{s0})-qN(1-\bar y).$$

The time integral of $J-J_0$ is the change of this difference between the start and the end of the sweep. Writing $\Delta$ for "end minus start",

$$\int(J-J_0)\,dt=qN\,\Delta\bar y-C_{ox}\,\Delta(\psi_s-\psi_{s0}).\tag{3}$$

The path of the ions in time has dropped out; only their initial and final positions count. In a full crossing $\bar y$ goes from nearly 0 to nearly 1. If we also neglect, for now, the disturbance of the silicon, the right side is $qN$. On the left, $J=I/A$ and $dt=dV_G/\alpha$, so the density read from the sweep is

$$N_{TVS}=\frac{1}{qA\alpha}\int(I-I_0)\,dV_G.\tag{4}$$

On the return sweep, $\alpha$ and the ionic current both change sign, so (4) again gives a positive density if the integral is still taken from $-10$ V to $+10$ V.

For the data given, the charge is the area divided by the ramp rate:

$$\frac{39.31\ \text{pA V}}{0.05\ \text{V/s}}=786.2\ \text{pC}.$$

Dividing by the gate area gives $0.0786\ \mu$C/cm$^2$, and dividing by $q=1.6022\times10^{-19}$ C gives

$$N_{TVS}=4.907\times10^{11}\ \text{cm}^{-2}.$$

The excess current reaches about 53 pA near $V_G=-0.15$ V (52.91 pA with voltage steps of 0.02 V; the exact equilibrium curve gives 52.98 pA at $-0.16$ V). Area divided by height gives an equivalent width of 0.74 V, so the peak occupies a small part of the 20 V sweep. It lies near the point where the oxide voltage changes sign. In equilibrium at $V_{ox}=0$ the ion distribution is symmetric about the middle of the oxide, so that $\bar y=1/2$ there and the crossing is half complete; this occurs at $V_G=-0.25$ V, about 0.1 V before the peak. The symmetry belongs to this model, in which the two boundaries do not attract the ions.

### (c) Corrections at the ends of the sweep

**Thickness of the ion layer.** At the positive end the ions are pressed against the silicon, but thermal motion spreads them over a thin layer. Let $n(x)$ be their volume density, $E_b>0$ the field between the gate and the layer, and $E_s$ the field at the silicon boundary. In equilibrium drift and diffusion balance, and Gauss's law relates the field to the density:

$$\frac{dn}{dx}=\frac{q}{kT}\,nE,\qquad \varepsilon\frac{dE}{dx}=qn.$$

Inserting $n=\varepsilon E'/q$ in the first equation gives $E''=(q/kT)EE'=(q/2kT)(E^2)'$. We integrate from the region outside the layer, where $E'=0$ and $E=E_b$:

$$E'=\frac{q}{2kT}\left(E^2-E_b^2\right).\tag{5}$$

By (1), the count missing because $\bar y<1$ is $\delta N=N(1-\bar y)=\int n(1-x/d)\,dx$. Replace $n$ by $\varepsilon E'/q$, write $E'=(E-E_b)'$, and integrate by parts:

$$\delta N=\frac{C_{ox}}{q}\int_0^d(d-x)(E-E_b)'\,dx=\frac{C_{ox}}{q}\int_0^d(E-E_b)\,dx.$$

The boundary term vanishes at $x=d$ through the factor $d-x$, and at $x=0$ because $E=E_b$ there, up to an exponentially small tail when $qE_bd\gg kT$. Factoring $E^2-E_b^2$ in (5) gives $E-E_b=(2kT/q)\,E'/(E+E_b)$, whose integral is a logarithm:

$$\int_0^d(E-E_b)\,dx=\frac{2kT}{q}\ln\frac{E_s+E_b}{2E_b}.$$

All the ions lie between the two fields, so $E_s=E_b+qN/\varepsilon$. With $V_b=E_bd$ and $V_N=qN/C_{ox}$,

$$\delta N=\frac{2C_{ox}kT}{q^2}\ln\left(1+\frac{V_N}{2V_b}\right).\tag{6}$$

At the negative end the ions lie at the gate. The mirror image of the argument gives the same formula, with $V_b$ the magnitude of the voltage there. Both ends reduce the count. To good accuracy $V_b$ may be taken as the ion-free oxide voltage, because the potential changes caused by the ions at the ends are a few hundredths of a volt out of about 10 V.

**Disturbance of the silicon.** At the negative end, ions at the gate leave the field at the silicon nearly unchanged. At the positive end they lie next to the silicon and raise the field entering it from $V_b/d$ to $(V_b+V_N)/d$. The silicon is then in strong inversion, and its space charge is mainly electrons of density $n_0e^{q\psi/kT}$, where $n_0$ is the bulk electron density. Poisson's equation in silicon of permittivity $\varepsilon_s$ reads

$$\psi''=\frac{qn_0}{\varepsilon_s}e^{q\psi/kT}.$$

Multiplying by $2\psi'$ and integrating, and neglecting the small terms from the bulk, gives $(\psi')^2=(2kTn_0/\varepsilon_s)e^{q\psi/kT}$. The field at the surface is thus proportional to $e^{q\psi_s/2kT}$. Raising it by the factor $1+V_N/V_b$ raises the surface potential by

$$\psi_s-\psi_{s0}=\frac{2kT}{q}\ln\left(1+\frac{V_N}{V_b}\right).$$

By (3), the missing count is $C_{ox}/q$ times this shift:

$$\delta N_{Si}=\frac{2C_{ox}kT}{q^2}\ln\left(1+\frac{V_N}{V_b}\right).\tag{7}$$

**Numbers.** The common prefactor is

$$\frac{2(34.53\times10^{-9})(0.0494)}{1.602\times10^{-19}}=2.13\times10^{10}\ \text{cm}^{-2}.$$

Since $V_N$ contains the unknown $N$, we start from $N_{TVS}$, for which $V_N=0.0786/0.03453=2.28$ V. The three logarithms are 0.108 and 0.117 for the ion layers at the positive and negative ends, and 0.205 for the silicon. Their sum, 0.430, gives a correction of $0.092\times10^{11}$ cm$^{-2}$ and a density of $5.00\times10^{11}$ cm$^{-2}$. Repeating the calculation with $V_N=2.32$ V gives $4.9\times10^9$ cm$^{-2}$ for the two layers and $4.4\times10^9$ cm$^{-2}$ for the silicon, hence

$$N=(4.907+0.049+0.044)\times10^{11}=5.00\times10^{11}\ \text{cm}^{-2}.$$

The current in this problem was obtained from a numerical solution of ion drift and diffusion, coupled to the field of the ions and to the silicon, with $N=5.000\times10^{11}$ cm$^{-2}$ put in, an acceptor density of $10^{16}$ cm$^{-3}$ and a rough intrinsic density of $2\times10^{15}$ cm$^{-3}$. The uncorrected result (4) is therefore 1.9% below the true density, and the corrections restore it. The separate terms also agree: the numerical solution gives $4.879\times10^9$ cm$^{-2}$ for the layers, against $4.864\times10^9$ from (6), and $4.393\times10^9$ for the silicon, against $4.435\times10^9$ from (7). The last digit of the layer value depends on the mesh: the exact equilibrium profile gives $4.874\times10^9$.

**Few ions.** When $V_N\ll V_b$, $\ln(1+z)\approx z$ turns (6) into $\delta N\approx N\,kT/(qV_b)$ at each end, and (7) into twice this at the positive end. The total relative correction becomes

$$0.0494\left(\frac{3}{10.014}+\frac{1}{9.184}\right)=0.020.$$

It stays near 2% however small $N$ is. For many purposes (4) can be used as it stands, provided that the baseline is correct.

### (d) A flat baseline

Without ions, $J_0=C_{ox}(\alpha-d\psi_{s0}/dt)$. The constant $\alpha C_{ox}$ is therefore not the displacement current of the device: it ignores the part of the applied voltage taken up by the silicon. Equivalently, $J_0=\alpha C_{lf}(V_G)$, where $C_{lf}=dQ_{G0}/dV_G$ is the quasi-static capacitance of oxide and silicon together. The integral of the difference is

$$\int(J_0-\alpha C_{ox})\,dt=-C_{ox}\,\Delta\psi_{s0}.$$

Adding this to the area above the true baseline gives

$$N_{flat}=N_{TVS}-\frac{C_{ox}\,\Delta\psi_{s0}}{q}.\tag{8}$$

The gate swing is 20 V, of which the oxide takes $10.014+9.184=19.198$ V. The remaining 0.80 V is the change in surface potential from accumulation to inversion. Small as it is beside 20 V, it corresponds to $1.727\times10^{11}$ charges per cm$^2$. Hence

$$N_{flat}=(4.907-1.727)\times10^{11}=3.18\times10^{11}\ \text{cm}^{-2},$$

36% below the true density.

The loss appears as a dip in the ion-free current, with long tails towards both ends of the sweep. The flat level is 17.27 pA, but the ion-free current falls to 13.57 pA at $V_G=0.09$ V, close to the ion peak. The peak thus stands in a hollow that the measured curve alone barely shows. A straight line drawn through the two ends of the measured curve bridges the same hollow. It gives $3.53\times10^{11}$ cm$^{-2}$, still 29% low.

The lost count in (8) does not depend on $N$, so the relative error grows as the oxide becomes cleaner. With the same device and sweep but $N=1\times10^{11}$ cm$^{-2}$, (4) would give about $0.98\times10^{11}$, and (8) would give $-0.75\times10^{11}$ cm$^{-2}$: the net area above the flat line would be negative although ions had crossed. A sound baseline has to include the response of the silicon. It can be measured on an ion-free companion device at the same temperature and ramp rate, or calculated from $C_{lf}$.

### (e) How slow is slow enough?

Take an ion of mobility $\mu$ that starts at the gate when $V_{ox}$ passes through zero. Neglect diffusion, the field of the other ions and the small change of $\psi_s$. After a time $t$ the field is $\alpha t/d$ and the velocity is $\mu\alpha t/d$, so the distance covered is $\mu\alpha t^2/(2d)$. Setting this equal to $d$ gives $t=d\sqrt{2/(\mu\alpha)}$. In that time the voltage has risen by

$$V_t=\alpha t=d\sqrt{\frac{2\alpha}{\mu}}.\tag{9}$$

In this estimate the crossing is complete if $V_t$ is well below the final oxide voltage. Ions that have moved ahead push the last ones back towards the gate, so (9) is a safe guide only if $V_N$ is also well below that voltage. For a mobility of rough size $5\times10^{-8}$ cm$^2$/(V s),

$$V_t=10^{-5}\sqrt{\frac{0.10}{5\times10^{-8}}}\ \text V=0.014\ \text V,$$

so the ions follow the field almost without delay.

To see what slower ions do, the numerical sweep was repeated with the mobility alone reduced. The temperature of the silicon, the ramp rate and the initial ion layer were held fixed.

- For $\mu=10^{-12}$ cm$^2$/(V s), (9) gives 3.16 V. In the numerical solution $\bar y$ reaches 1/2 later by 2.39 V than in the original sweep, but the counted density is again $4.907\times10^{11}$ cm$^{-2}$. The crossing is late, and its area is intact.
- For $\mu=10^{-14}$ cm$^2$/(V s), (9) gives 31.6 V, more than the sweep provides. The counted density is $0.53\times10^{11}$ cm$^{-2}$, about 11% of the ions present.

The area method thus tolerates a lag, as (3) requires, but not an unfinished crossing. In a measurement, a density from (4) that stays nearly the same when the ramp rate is halved or the final voltage is raised supports a complete transfer. (The area itself is proportional to the ramp rate.) It does not prove it, since ions held too firmly to move in any of these sweeps remain uncounted.

The silicon must also follow the ramp if $I_0$ is to be the quasi-static curve. A rough diffusion estimate of the minority-carrier current available at 573 K is $6\times10^{-2}$ A/cm$^2$, far above the displacement current density of $1.7\times10^{-9}$ A/cm$^2$.

### The model and a real oxide

A 100 nm thermal oxide swept near 300 °C with fields of about 1 MV/cm is a realistic setting for this measurement. A density of $5\times10^{11}$ cm$^{-2}$ represents a badly contaminated oxide; a clean process aims at roughly $10^{10}$ cm$^{-2}$ or less, where the baseline is critical. The largest field here is 1.23 MV/cm, about 12% of a rough breakdown field of 10 MV/cm. Electron emission and tunnelling over and through an ideal oxide barrier are estimated at about $10^{-16}$ A/cm$^2$, which is negligible. Degeneracy of the electrons at the silicon surface changes the count by at most about $6\times10^8$ cm$^{-2}$, or 0.1% of $N$. Quantum confinement of the inversion layer, which (7) ignores, matters more: a Schrödinger–Poisson estimate with a hard wall raises the silicon correction from $4.4\times10^9$ to about $6.2\times10^9$ cm$^{-2}$, a change of 0.4% of $N$, and raises the ion-free surface potential at the positive end by about 0.04 V. The mean distance of the ions from the silicon at the end of the sweep is 0.47 nm, close to atomic dimensions, so the continuum correction (6) is an estimate of size rather than a precise value for a real boundary. At that distance the image attraction, left out here, is about $2kT$ at the silicon and $4kT$ at the metal; it thins the layers and makes the two boundaries unequal. The ions are also some 14 nm apart laterally, far more than the thickness of the layer.

Two assumptions are more easily broken. The first is that the oxide does not conduct. Leakage through defects reverses with the oxide voltage, so its contributions from the two halves of the sweep partly cancel. If a net average of 0.1 pA remained over the sweep, it would add $0.1\times20=2$ pA V to the area, or 5% of the present result. The second is that every ion is free to leave the boundary where it was collected. Real interfaces can hold ions in traps, and if a tenth of them stayed behind, the result would be low by a tenth, $0.5\times10^{11}$ cm$^{-2}$. Finally, (4) counts charge and does not identify it: potassium or any other singly charged ion that crosses contributes equally. The position of the peak can help. Potassium is much slower, and a rough mobility of $2\times10^{-12}$ cm$^2$/(V s) moves the peak of the same density to about $+1.8$ V. Calling the result a sodium density requires such evidence or separate knowledge of the contaminant. The remaining computed values are listed in the numerical output.

## Calculated quantities

```
temperature 573 K, kT/q = 0.0494 V
oxide thickness 100 nm, gate area 0.01 cm2
ramp rate 0.05 V/s, sweep -10 to +10 V
sweep duration 400 s
ion-free flat-band voltage -0.5 V
acceptors 1.0e+16 cm^-3, n_i (rough) 2.0e+15 cm^-3
ion mobility (rough) 5.0e-08 cm2/Vs
ion density put in 5.000e+11 cm^-2
oxide capacitance 34.53 nF/cm2
ion voltage qN/C_ox 2.320 V
flat displacement current 17.27 pA
lowest ion-free current 13.57 pA
  at gate voltage 0.09 V
largest excess current 52.91 pA
  at gate voltage -0.15 V
total current there 66.75 pA
excess peak area 39.31 pA V
excess charge 786.2 pC
excess charge density 0.0786 uC/cm2
density from ion-free baseline 4.907e+11 cm^-2
oxide voltage, ion-free, + end 10.014 V
oxide voltage, ion-free, - end -9.184 V
ion-layer correction, formula 4.864e+09 cm^-2
ion-layer correction, simulated 4.879e+09 cm^-2
silicon correction, formula 4.435e+09 cm^-2
silicon correction, simulated 4.393e+09 cm^-2
corrected density 5.000e+11 cm^-2
ion-free surface potential swing 0.801 V
its count C_ox*swing/q 1.727e+11 cm^-2
density from flat C_ox baseline 3.180e+11 cm^-2
density from line through tails 3.533e+11 cm^-2
mean ion distance from Si at + end 0.468 nm
lag voltage, hot 0.0141 V
lag voltage, mobility 1e-12 cm2/Vs: 3.16 V
  simulated half-crossing delay 2.39 V
  density counted 4.907e+11 cm^-2
lag voltage, mobility 1e-14 cm2/Vs: 31.6 V
  density counted 5.344e+10 cm^-2
largest oxide field 1.23 MV/cm
  as share of rough 10 MV/cm breakdown 0.12
electron emission and tunnelling 1.2e-16 A/cm2
displacement current density 1.73e-09 A/cm2
surface electrons / band density 0.148
degeneracy error, upper size 5.6e+08 cm^-2
minority supply current (rough) 6.2e-02 A/cm2
```
